# Dimensional Scaling of the Direct Band-to-Band Tunnelling Prefactor: a program that tests the result

```python
"""
Direct band-to-band generation in a uniform field F, in d dimensions:
  G_d = g (qF/(2 pi hbar)) * [sqrt(qF/(hbar v))/(2 pi)]**(d-1) * exp(-B/F)
  B   = pi Eg^2/(4 q hbar v),  v = sqrt(Eg/m_r)/2
Eg: gap, m_r: reduced mass, v: interband velocity, g: spin factor 2.
The prefactor therefore scales as F^1, F^(3/2), F^2 for d = 1, 2, 3.
Dimensionless tests use hbar = v = Eg/2 = 1; 'force' is then
qF hbar v/(Eg/2)^2. The example uses eV, nm, s; 1 MV/cm = 0.1 V/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf

PI = np.pi


def half_line_nodes(upper, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * upper * (x + 1), 0.5 * upper * w


# ---- Count pairs made from a filled valence band by direct evolution ----
def counted_rates(force):
    """Pairs per time and volume, per spin, for d = 1, 2, 3."""
    nodes, weights = half_line_nodes(4 * np.sqrt(force / PI), 10)
    k_side = np.concatenate(([0.0], nodes))[:, None]
    dk0, dk = 0.04, 0.02
    k_start = np.arange(-18, 6, dk0)[None, :]

    def axis(shift):
        kx = k_start + shift
        size = np.sqrt(1 + kx**2 + k_side**2)
        return kx / size, k_side / size, 1 / size, size

    nx, ny, nz, size = axis(0.0)
    sx, sy, sz = -nx, -ny, -nz          # pseudospin of the lower band
    density = []
    for step in range(600):
        nx, ny, nz, size = axis((step + 0.5) * dk)
        angle = 2 * size * dk / force
        c, s = np.cos(angle), np.sin(angle)
        along = (nx * sx + ny * sy + nz * sz) * (1 - c)
        sx, sy, sz = (sx * c + (ny * sz - nz * sy) * s + nx * along,
                      sy * c + (nz * sx - nx * sz) * s + ny * along,
                      sz * c + (nx * sy - ny * sx) * s + nz * along)
        if step in (299, 599):
            nx, ny, nz, size = axis((step + 1) * dk)
            upper = 0.5 * (1 + nx * sx + ny * sy + nz * sz)
            density.append(upper.sum(axis=1) * dk0 / (2 * PI))
    rate = (density[1] - density[0]) / (300 * dk / force)
    return np.array([rate[0],
                     np.sum(weights * rate[1:]) / PI,
                     np.sum(weights * nodes * rate[1:]) / (2 * PI)])


def formula_rates(force):
    d = np.array([1, 2, 3])
    return (force / (2 * PI) * (np.sqrt(force) / (2 * PI))**(d - 1)
            * np.exp(-PI / force))


test_forces = np.array([0.6, 0.8, 1.2])
counted = np.array([counted_rates(f) for f in test_forces])
derived = np.array([formula_rates(f) for f in test_forces])
count_error = np.max(np.abs(counted / derived - 1))
assert count_error < 0.01, count_error
prefactors = counted * np.exp(PI / test_forces)[:, None]
powers = np.log(prefactors[-1] / prefactors[0]) / np.log(
    test_forces[-1] / test_forces[0])
assert np.allclose(powers, [1, 1.5, 2], atol=0.02), powers


# ---- General multiband sweep through the gap ----
def transfer(fixed, slope, force, k_end=25.0, dk=0.02):
    """Probabilities [final band, initial band] for a sweep of kx."""
    psi = np.linalg.eigh(fixed - k_end * slope)[1].astype(complex)
    for k in np.arange(-k_end + dk / 2, k_end, dk):
        energy, vec = np.linalg.eigh(fixed + k * slope)
        dag = np.conj(np.swapaxes(vec, -1, -2))
        psi = vec @ (np.exp(-1j * energy * dk / force)[..., None]
                     * (dag @ psi))
    vec = np.linalg.eigh(fixed + k_end * slope)[1]
    return np.abs(np.conj(np.swapaxes(vec, -1, -2)) @ psi)**2


s1 = np.array([[0, 1], [1, 0]], complex)
s2 = np.array([[0, -1j], [1j, 0]])
s3 = np.diag([1, -1]).astype(complex)
alpha = [np.kron(s1, s) for s in (s1, s2, s3)]
beta = np.kron(s3, np.eye(2))
sides = [(0.0, 0.0), (0.4, 0.0), (0.3, -0.5)]
fixed4 = np.array([beta + y * alpha[1] + z * alpha[2] for y, z in sides])
moved = transfer(fixed4, alpha[0], 0.8)[:, 2:, :2].sum(axis=1)
expected = np.array([np.exp(-PI * (1 + y*y + z*z) / 0.8)
                     for y, z in sides])
sweep_error = np.max(np.abs(moved / expected[:, None] - 1))
assert sweep_error < 0.01, sweep_error


# ---- First-order interband amplitude, on a shifted contour ----
def perturbative_ratio(lam):
    """First-order probability divided by exp(-pi lam)."""
    delta = lam**(-1 / 3)
    t = np.arange(-4, 4, delta / 100)
    z = t + 1j * (PI / 2 - delta)
    exponent = 1j * lam * (0.5 * np.sinh(2 * z) + z) + PI * lam / 2
    amplitude = 0.5 * np.sum(np.exp(exponent) / np.cosh(z)) * (t[1] - t[0])
    return abs(amplitude)**2


pert_mid, pert_far = perturbative_ratio(100.0), perturbative_ratio(1e4)
assert abs(pert_far / (PI**2 / 9) - 1) < 0.01, pert_far
assert abs(pert_far - PI**2 / 9) < abs(pert_mid - PI**2 / 9)

# ---- Worked example: rough InGaAs-like parameters ----
gap, mass_ratio, window, temperature = 0.75, 0.022, 0.3, 300.0
field = 0.1                                    # V/nm
hbar = const.hbar / const.e                    # eV s
free_curv = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
half_gap = gap / 2
hv = np.sqrt(half_gap * free_curv / mass_ratio)               # eV nm
B = PI * gap**2 / (4 * hv)                                    # V/nm
B_mass = (PI * np.sqrt(mass_ratio * const.m_e) * (gap * const.e)**1.5
          / (2 * const.e * const.hbar)) * 1e-9
assert abs(B / B_mass - 1) < 1e-10
k_width = np.sqrt(field / (PI * hv))           # 1/e width of P in k_side
side_energy = np.sqrt(half_gap**2 + (hv * k_width)**2) - half_gap

# Barrier action from the complex wave numbers of the Hamiltonian
k_test = 0.7 * k_width
barrier = np.sqrt(half_gap**2 + (hv * k_test)**2)
x_leg, w_leg = np.polynomial.legendre.leggauss(40)
action = 0.0
for phi, w in zip(x_leg * PI / 2, w_leg * PI / 2):
    local = barrier * np.sin(phi) * np.eye(2)
    waves = np.linalg.eigvals(
        s1 @ (local - half_gap * s3 - hv * k_test * s2) / hv)
    action += 2 * w * max(waves.imag) * barrier * np.cos(phi) / field
assert abs(action / (B / field + (k_test / k_width)**2) - 1) < 1e-6


def generation(f):
    """Rates in nm^-d s^-1, spin included."""
    d = np.array([1, 2, 3])
    return (2 * f / (2 * PI * hbar)
            * (np.sqrt(f / hv) / (2 * PI))**(d - 1) * np.exp(-B / f))


rates = generation(field)
to_cm = 1e7**np.array([1, 2, 3])
length = window / field                        # nm, sources of pairs
currents = const.e * rates * length            # A, A/nm, A/nm^2


# ---- Finite energy window, sharp cutoff: both carriers need room for
# side motion, and P is kept unchanged up to that limit. How the field ends
# also changes P, so the real correction can even have the other sign. ----
def window_fraction(f, w):
    e = (np.arange(4000) + 0.5) * w / 4000
    room = np.minimum(e, w - e)
    x2 = PI * (room**2 + gap * room) / (hv * f)
    return np.array([1.0, erf(np.sqrt(x2)).mean(),
                     (-np.expm1(-x2)).mean()])


def window_powers(w):
    change = np.log(window_fraction(1.01 * field, w)
                    / window_fraction(0.99 * field, w))
    return np.array([1, 1.5, 2]) + change / np.log(1.01 / 0.99)


fractions, cut_powers = window_fraction(field, window), window_powers(window)
narrow_powers = window_powers(1e-5)
assert np.allclose(narrow_powers, 1, atol=0.01), narrow_powers

# ---- Thermal occupation, Fermi levels at the window edges ----
kT = const.k * temperature / const.e
thermal = quad(lambda e: 1 / (1 + np.exp((e - window) / kT))
               - 1 / (1 + np.exp(e / kT)), 0, window)[0] / window


# ---- Confinement, crude estimate: side momenta n pi/thickness ----
# This is not the hard-wall condition of the two-band Hamiltonian. Walls of
# infinite gap require tan(k*thickness) = -2 hbar v k/Eg, which at 10 nm gives
# a gap of 0.86 eV, a lowest-subband factor of 0.17 and a sum ratio of 0.31.
def film_ratio(thickness):
    n = np.arange(1, 4001)
    total = np.exp(-(n * PI / thickness / k_width)**2).sum() / thickness
    return total / (np.sqrt(field / hv) / (2 * PI))


film = 10.0
film_gap = 2 * np.sqrt(half_gap**2 + (hv * PI / film)**2)
film_factor = np.exp(-(PI / film / k_width)**2)
assert abs(film_ratio(5000.0) - 1) < 0.01

# ---- Remote bands: extra gap curvature at fixed gap and m_r ----
remote = 3.0


def remote_action(coefficient):
    curv = coefficient * free_curv
    hv2 = half_gap * (free_curv / mass_ratio - 2 * curv)

    def inside(q):
        return (half_gap - curv * q*q)**2 - hv2 * q*q
    end = brentq(lambda q: half_gap - curv*q*q - np.sqrt(hv2)*q, 0, 2)
    return 4 / field * quad(lambda q: np.sqrt(max(inside(q), 0)), 0, end)[0]


assert abs(remote_action(0.0) / (B / field) - 1) < 1e-6
remote_factor = np.exp(B / field - remote_action(remote))


# ---- Heavy valence band: s state coupled to two p states, no spin-orbit ----
def heavy_ratios(f):
    force = f * hv / half_gap**2
    k, w = half_line_nodes(6 * np.sqrt(force / PI), 24)
    fixed = np.zeros((24, 3, 3))
    fixed[:] = np.diag([1.0, -1.0, -1.0])
    fixed[:, 0, 2] = fixed[:, 2, 0] = k
    slope = np.zeros((3, 3))
    slope[0, 1] = slope[1, 0] = 1
    prob = transfer(fixed, slope, force)
    light, heavy = prob[:, 2, 0], prob[:, 2, 1]
    two_band = np.exp(-PI * (1 + k**2) / force)
    norm = np.array([np.sum(w * two_band), np.sum(w * k * two_band)])
    light_sum = np.array([np.sum(w * light), np.sum(w * k * light)])
    heavy_sum = np.array([np.sum(w * heavy), np.sum(w * k * heavy)])
    return light_sum / norm, (light_sum + heavy_sum) / norm


light_ratio, all_ratio = heavy_ratios(field)
assert np.allclose(light_ratio, 1, atol=0.02), light_ratio
heavy_shift = (np.log(heavy_ratios(1.1 * field)[1]
                      / heavy_ratios(0.9 * field)[1]) / np.log(1.1 / 0.9))


def show(label, values, unit="", form=".4g"):
    text = "  ".join(format(v, form) for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


print("TESTS (dimensionless; lists are d = 1, 2, 3)")
show("forces used in pair counting", test_forces)
show("prefactor powers from counting", powers, form=".4f")
show("largest relative error, counted rates", count_error, form=".1e")
show("largest relative error, 4-component sweep", sweep_error, form=".1e")
show("first-order/exact probability, weak field", pert_far, form=".4f")
show("pi^2/9", PI**2 / 9, form=".4f")
show("first-order/exact probability, example",
     perturbative_ratio(half_gap**2 / (hv * field)), form=".4f")
print("EXAMPLE (rough InGaAs-like inputs)")
show("gap Eg", gap, "eV")
show("reduced mass m_r", mass_ratio, "m0")
show("field F", field * 10, "MV/cm")
show("energy window W", window, "eV")
show("temperature", temperature, "K")
show("hbar v", hv, "eV nm")
show("velocity v", hv / hbar * 1e-7, "cm/s")
show("B", B * 10, "MV/cm")
show("B/F", B / field)
show("P at zero side momentum", np.exp(-B / field))
show("tunnel length Eg/(qF)", gap / field, "nm")
show("1/e side momentum", k_width, "1/nm")
show("side energy per band at that momentum", side_energy * 1000, "meV")
show("factor per side direction", np.sqrt(field / hv) / (2*PI), "1/nm")
for f in (0.05, 0.1, 0.2):
    show(f"G1, G2, G3 at {f*10:.1f} MV/cm", generation(f) * to_cm,
         "cm^-d s^-1", ".3e")
show("full log slopes of G at F", np.array([1, 1.5, 2]) + B / field)
show("pair source length W/(qF)", length, "nm")
show("wire current, ideal", currents[0] * 1e6, "uA")
show("sheet current, ideal", currents[1] * 1e9, "uA/um")
show("bulk current density, ideal", currents[2] * 1e14, "A/cm^2")
print("NEGLECTED EFFECTS")
show("current factors, sharp window cutoff with P unchanged", fractions)
show("prefactor powers with that cutoff", cut_powers)
show("powers for a very narrow window, same cutoff", narrow_powers)
show("thermal occupation factor", thermal)
show("film thickness", film, "nm")
show("film gap if side momentum is pi/thickness", film_gap, "eV")
show("probability factor at that side momentum", film_factor)
show("sum over n pi/thickness / bulk integral", film_ratio(film))
show("same ratio at 100 nm", film_ratio(100.0))
show("remote curvature coefficient", remote, "hbar^2/(2 m0)")
show("remote-band probability factor", remote_factor)
show("light-band rate / two-band rate, d=2,3", light_ratio)
show("with heavy band / two-band rate, d=2,3", all_ratio)
show("rough heavy-band change of power, d=2,3", heavy_shift)
show("largest carrier energy W / gap", window / gap)
print("ALL CHECKS PASSED")
```

Output:

```
TESTS (dimensionless; lists are d = 1, 2, 3)
forces used in pair counting: 0.6  0.8  1.2
prefactor powers from counting: 0.9992  1.5001  2.0010
largest relative error, counted rates: 1.7e-03
largest relative error, 4-component sweep: 3.6e-04
first-order/exact probability, weak field: 1.0973
pi^2/9: 1.0966
first-order/exact probability, example: 1.2857
EXAMPLE (rough InGaAs-like inputs)
gap Eg: 0.75 eV
reduced mass m_r: 0.022 m0
field F: 1 MV/cm
energy window W: 0.3 eV
temperature: 300 K
hbar v: 0.8059 eV nm
velocity v: 1.224e+08 cm/s
B: 5.482 MV/cm
B/F: 5.482
P at zero side momentum: 0.004161
tunnel length Eg/(qF): 7.5 nm
1/e side momentum: 0.1987 1/nm
side energy per band at that momentum: 32.77 meV
factor per side direction: 0.05606 1/nm
G1, G2, G3 at 0.5 MV/cm: 4.186e+15  1.659e+21  6.578e+26 cm^-d s^-1
G1, G2, G3 at 1.0 MV/cm: 2.012e+18  1.128e+24  6.324e+29 cm^-d s^-1
G1, G2, G3 at 2.0 MV/cm: 6.239e+19  4.946e+25  3.922e+31 cm^-d s^-1
full log slopes of G at F: 6.482  6.982  7.482
pair source length W/(qF): 3 nm
wire current, ideal: 0.09671 uA
sheet current, ideal: 5.422 uA/um
bulk current density, ideal: 3.04e+04 A/cm^2
NEGLECTED EFFECTS
current factors, sharp window cutoff with P unchanged: 1  0.8927  0.7895
prefactor powers with that cutoff: 1  1.387  1.756
powers for a very narrow window, same cutoff: 1  1  1
thermal occupation factor: 0.8805
film thickness: 10 nm
film gap if side momentum is pi/thickness: 0.9049 eV
probability factor at that side momentum: 0.08219
sum over n pi/thickness / bulk integral: 0.1467
same ratio at 100 nm: 0.9108
remote curvature coefficient: 3 hbar^2/(2 m0)
remote-band probability factor: 0.991
light-band rate / two-band rate, d=2,3: 0.9998  0.9998
with heavy band / two-band rate, d=2,3: 1.247  1.535
rough heavy-band change of power, d=2,3: 0.06416  0.1229
largest carrier energy W / gap: 0.4
ALL CHECKS PASSED
```
